# The f-sum rule with a position-dependent effective mass

## 1. Premises and conventions

An electron moves along the growth axis $z$ of a layered or graded semiconductor. One conduction band is kept, the in-plane wave vector is zero, and the envelope $\psi(z)$ obeys the BenDaniel–Duke Hamiltonian

$$H=-\frac{\hbar^2}{2}\,\frac{d}{dz}\,\frac{1}{m(z)}\,\frac{d}{dz}+V(z).$$

Premises:

- $m(z)$ depends on position, not on energy, and $0<m_{\min}\le m(z)\le m_{\max}$.
- $V(z)$ is real and bounded. $m$ and $V$ are piecewise smooth.
- $\psi$ and $\psi'/m$ are continuous at every interior point.
- Either the electron lives on the whole line, with $m$ and $V$ constant outside a finite interval, or it lives between hard walls, where $\psi=0$.
- The initial state $|i\rangle$ is a normalised bound state. On the whole line its energy lies below both outer values of $V$, so $\psi_i$ decays exponentially.

Bound levels in one dimension are nondegenerate. They are numbered $E_0<E_1<E_2<\dots$, and since $H$ is real, each $\psi_i$ can be chosen real.

$H$ is self-adjoint, so its eigenstates $|j\rangle$ form a complete set. The symbol $\sum_j$ means a sum over bound states plus, on the whole line, an integral over the continuum.

With $z_{ij}=\langle i|z|j\rangle$ and the free-electron mass $m_0$, the oscillator strength is

$$f_{ij}=\frac{2m_0}{\hbar^2}\,(E_j-E_i)\,|z_{ij}|^2 .$$

It is non-negative for upward transitions and non-positive for downward ones. Because $|z_{ij}|=|z_{ji}|$, it is antisymmetric: $f_{ji}=-f_{ij}$.

**Claim.**

$$\boxed{\;\sum_j f_{ij}=\Big\langle i\Big|\frac{m_0}{m(z)}\Big|i\Big\rangle\;}$$

## 2. The double commutator

Take first a continuous $m(z)$. Write $D=d/dz$ and $w=1/m$. The potential commutes with $z$, and $[D,z]=1$. Hence

$$[DwD,z]=Dw\,[D,z]+[D,z]\,wD=Dw+wD,$$

$$[H,z]=-\frac{\hbar^2}{2}\,(Dw+wD).$$

Here $Dw$ means: multiply by $w$, then differentiate. With $p=-i\hbar D$ this reads

$$[H,z]=-\frac{i\hbar}{2}\left(p\,\frac1m+\frac1m\,p\right).$$

Its matrix element between eigenstates is $(E_j-E_i)\,z_{ji}$. The dipole element is therefore tied to the symmetrised product of $p$ and $1/m$.

Commute once more with $z$. Since $[z,D]=-1$ and $[z,w]=0$,

$$[z,\,Dw+wD]=-2w,$$

$$[z,[H,z]]=\frac{\hbar^2}{m(z)}.$$

No derivative of $m$ survives, and $V$ has dropped out.

## 3. Expectation value in a bound state

Expand the double commutator:

$$[z,[H,z]]=2zHz-z^2H-Hz^2 .$$

For continuous $m$, the functions $z\psi_i$ and $z^2\psi_i$ satisfy the same matching and boundary conditions as $\psi_i$. So $H$ may act on them, and in $\langle i|Hz^2|i\rangle$ it may be moved to the left. Using $H|i\rangle=E_i|i\rangle$,

$$\langle i|[z,[H,z]]|i\rangle=2\langle i|zHz|i\rangle-2E_i\langle i|z^2|i\rangle .$$

Insert the complete set next to $H$ in the first term and between the two factors $z$ in the second:

$$\langle i|zHz|i\rangle=\sum_jE_j|z_{ij}|^2,\qquad \langle i|z^2|i\rangle=\sum_j|z_{ij}|^2 .$$

Therefore

$$2\sum_j(E_j-E_i)|z_{ij}|^2=\hbar^2\Big\langle i\Big|\frac1m\Big|i\Big\rangle .$$

Multiplication by $m_0/\hbar^2$ gives the claim for continuous $m$.

## 4. Abrupt interfaces

At a jump of $m$ the previous step needs repair. The flux of $z\psi_i$ is

$$\frac{(z\psi_i)'}{m}=\frac{\psi_i}{m}+z\,\frac{\psi_i'}{m}.$$

Its first term jumps wherever $\psi_i\neq0$, so $z\psi_i$ then violates the matching condition. The energy form avoids this, because it contains first derivatives and no second ones:

$$Q[\phi]=\int\left(\frac{\hbar^2}{2m}|\phi'|^2+V|\phi|^2\right)dz=\sum_jE_j|\langle j|\phi\rangle|^2 .$$

By the spectral theorem this holds for every continuous $\phi$ that vanishes at any walls and has square-integrable $\phi$ and $\phi'$. The function $\phi=z\psi_i$ qualifies. Dropping the index on $\psi$ and $E$,

$$\sum_j(E_j-E)|z_{ij}|^2=\int\left\{\frac{\hbar^2}{2m}\big[(z\psi)'\big]^2+(V-E)\,z^2\psi^2\right\}dz .$$

The eigenvalue equation gives $(V-E)\psi=\tfrac{\hbar^2}{2}(\psi'/m)'$. Multiply by $z^2\psi$ and integrate by parts:

$$\int(V-E)\,z^2\psi^2\,dz=-\int\frac{\hbar^2}{2m}\,(z^2\psi)'\,\psi'\,dz .$$

Interface terms are absent because $z^2\psi$ and $\psi'/m$ are continuous. End terms vanish by decay or by the wall condition. The two integrands combine through

$$\big[(z\psi)'\big]^2-(z^2\psi)'\psi'=(\psi+z\psi')^2-(2z\psi+z^2\psi')\psi'=\psi^2 .$$

Thus

$$\sum_j(E_j-E_i)|z_{ij}|^2=\frac{\hbar^2}{2}\int\frac{\psi_i^2}{m}\,dz .$$

This is the claim again, now with jumps of $m$ allowed.

## 5. Consequences for emitters

**Upward against downward strength.** For bound level $n$ define

$$U_n=\sum_{j>n}f_{nj},\qquad D_n=\sum_{j<n}|f_{nj}| ,$$

where $j>n$ includes the continuum. The downward terms enter the sum rule with a minus sign:

$$U_n-D_n=\Big\langle\frac{m_0}{m}\Big\rangle_n .$$

The right side is positive. A level with strong downward emission therefore has a still larger total upward strength.

**Bounds from the mass profile.** Since $\psi_n$ is normalised,

$$\frac{m_0}{m_{\max}}\le\Big\langle\frac{m_0}{m}\Big\rangle_n\le\frac{m_0}{m_{\min}} .$$

**Growth with level number.** Add the sum rules of levels $0,1,\dots,n$. Every pair with both members in this group cancels by antisymmetry. What remains are transitions from the group to states above it:

$$\sum_{i\le n}\ \sum_{j>n}f_{ij}=\sum_{i\le n}\Big\langle\frac{m_0}{m}\Big\rangle_i .$$

Separate the term $i=n$, which is $U_n$:

$$U_n=\sum_{i\le n}\Big\langle\frac{m_0}{m}\Big\rangle_i-R_n,\qquad R_n=\sum_{i<n}\ \sum_{j>n}f_{ij}\ge0 .$$

$R_n$ collects the transitions that pass over level $n$. Two results follow.

1. $U_n\le(n+1)\,m_0/m_{\min}$. Since $f_{n,n+1}\le U_n$, the emission strength $|f_{n+1,n}|$ between neighbouring bound levels obeys the same bound.
2. If $R_n$ is small and the mean inverse mass varies little from level to level, $U_n$ grows nearly in proportion to $n+1$. The sum rule for one level does not give this growth by itself; the smallness of $R_n$ is an added condition.

**Parabolic well with constant mass.** For $V=\tfrac12m\omega^2z^2$ on the whole line, $V$ is unbounded, but the eigenfunctions decay as Gaussians times polynomials and the steps of Sections 2 and 3 hold. The ladder operators give

$$z=\sqrt{\frac{\hbar}{2m\omega}}\,(a+a^\dagger),\qquad |z_{n,n+1}|^2=\frac{(n+1)\hbar}{2m\omega},$$

and $z$ connects neighbouring levels alone. With $E_{n+1}-E_n=\hbar\omega$,

$$U_n=f_{n,n+1}=(n+1)\frac{m_0}{m},\qquad D_n=n\,\frac{m_0}{m},\qquad R_n=0 .$$

The difference is $m_0/m$ for every $n$, as the sum rule demands, and $U_n$ is linear in $n$.

## 6. Illustration: a parabolically graded AlGaAs well

**Model.** The aluminium fraction rises as $z^2$ from the centre to $|z|=L$ and is constant beyond. Its profile, scaled to the barrier value, is

$$P(z)=\min\!\left(\frac{z^2}{L^2},\,1\right).$$

Band edge and inverse mass are assumed linear in the aluminium fraction:

$$V=V_bP(z),\qquad \frac1{m(z)}=\frac{1}{m_w}\,\big[1-\beta P(z)\big],\qquad \beta=1-\frac{m_w}{m_b}.$$

All parameters are assumed:

- half-width $L=$ 25 nm and barrier height $V_b=$ 0.25 eV;
- centre mass $m_w=$ 0.07 $m_0$ and barrier mass $m_b=$ 0.09 $m_0$;
- hard walls at $z=\pm B$ with $B=$ 40 nm.

The walls turn the continuum above the barrier into discrete states, so $\sum_j$ is an ordinary sum. The sum rule was derived for this case too. With the mass held at $m_w$ and the parabola continued without limit, the level spacing would be $\hbar\omega=\hbar\sqrt{2V_b/(m_wL^2)}=$ 29.5 meV.

**Matrix form.** Expand $\psi$ in

$$\varphi_\mu(z)=\frac{1}{\sqrt B}\,\sin\big[k_\mu(z+B)\big],\qquad k_\mu=\frac{\mu\pi}{2B},\qquad \mu=1,2,\dots$$

The function $1-P$ is nonzero for $|z|<L$ alone. Products of two sines or two cosines reduce to cosines, so all its elements follow from

$$C_k=\frac1{2B}\int_{-L}^{L}\left(1-\frac{z^2}{L^2}\right)\cos\frac{k\pi(z+B)}{2B}\,dz .$$

With $q=k\pi L/(2B)$ the integral is

$$C_k=\frac{2L}{B}\,\cos\frac{k\pi}{2}\;\frac{\sin q-q\cos q}{q^3},\qquad C_0=\frac{2L}{3B}.$$

The Hamiltonian matrix is then

$$H_{\mu\nu}=\frac{\hbar^2k_\mu k_\nu}{2m_w}\big[(1-\beta)\delta_{\mu\nu}+\beta(C_{\mu-\nu}+C_{\mu+\nu})\big]+V_b\big[\delta_{\mu\nu}-C_{\mu-\nu}+C_{\mu+\nu}\big].$$

The position matrix is

$$Z_{\mu\nu}=-\frac{16B}{\pi^2}\,\frac{\mu\nu}{(\mu^2-\nu^2)^2}\quad(\mu-\nu\ \text{odd}),\qquad Z_{\mu\nu}=0\quad\text{otherwise}.$$

The basis is cut at 60 functions. For a normalised eigenvector $c_n$, completeness of the matrix eigenvectors turns the full sum into

$$\sum_jf_{nj}=\frac{2m_0}{\hbar^2}\;c_n^{T}\,(ZHZ-E_nZ^2)\,c_n .$$

The other side of the sum rule is

$$\Big\langle\frac{m_0}{m}\Big\rangle_n=\frac{m_0}{m_w}\Big[1-\beta+\beta\sum_{\mu\nu}c_{n\mu}(C_{\mu-\nu}-C_{\mu+\nu})c_{n\nu}\Big].$$

**Downward terms.** The well is even in $z$ and the parity of its levels alternates, so $f_{ij}=0$ for even $i-j$. Hence $D_0=0$, $D_1=f_{01}$, $D_2=f_{12}$ and $D_3=f_{23}+f_{03}$. Adding $D_n$ to the full sum gives $U_n$.

**Results.** Energies are counted from the band edge at the centre.

| $n$ | $E_n$ (meV) | $D_n$ | $U_n$ | $\sum_jf_{nj}$ | $\langle m_0/m\rangle_n$ |
|---|---|---|---|---|---|
| 0 | 14.6 | 0 | 14.19 | 14.19 | 14.19 |
| 1 | 43.9 | 14.19 | 28.20 | 14.00 | 14.00 |
| 2 | 73.0 | 28.19 | 42.01 | 13.82 | 13.82 |
| 3 | 102 | 42.00 | 55.63 | 13.63 | 13.63 |

**Reading the table.**

- The last two columns, computed separately, agree to better than one part in ten thousand. This is the sum rule.
- The mean inverse mass falls from level to level: higher states in this model reach further into the heavier material. All four values lie between $m_0/m_b=$ 11.1 and $m_0/m_w=$ 14.3.
- From the ground level, $f_{01}=$ 14.19 and $f_{03}=$ 7.1 × 10⁻⁴. These two terms exhaust the sum to better than one part in a thousand.
- The strength passing over level 3 is $R_3=$ 0.010, less than a hundredth of $U_3$. The condition for nearly linear growth is met in this model.
- The ratio $U_3/U_0$ is 3.92, against 4 for the parabolic well of constant mass. The shortfall comes from the falling mean inverse mass and from $R_3$, as the formula for $U_n$ in Section 5 shows.